# Lattice harmonics from site-group averages of Wigner matrices

An angular expansion in an LAPW sphere can lose a large physical term without any warning from the linear algebra. Take the Cu site of Cu$_2$O, and describe its surroundings by point ions. At 1 Å from the nucleus, the quadrupole coefficient of an electron's potential energy is 12.2 eV. If the potential is expressed in the cube axes, but the retained harmonic is the one for a $z$ axis along the O–Cu–O line, the retained part is zero. The opposite policy, keeping every harmonic, costs 49 terms through $l=6$ where symmetry permits seven, and lets numerical noise enter the other 42 directions.

The scheme below obtains the permitted combinations from the atomic positions and the axes actually in use.

## Site operations and their action

Let $x_s$ be the position of the chosen atom. The site group $G$ contains the orthogonal matrices $R$ for which $r\mapsto x_s+R(r-x_s)$ leaves the crystal unchanged. Numerically, a candidate $R$ that maps the lattice onto itself is kept if it sends every displacement $x_j-x_s$ to the displacement of an atom of the same species, modulo a lattice vector. For a cubic cell the candidates are the 48 signed permutation matrices. Products and inverses of retained operations also preserve the crystal and the site, so the complete retained set is a group.

The potential is assumed to be a scalar with this full symmetry. Magnetic order or an imposed field can lower the symmetry, and $G$ must then be reduced accordingly.

Functions transform as

$$ (P_Rf)(r)=f(R^{-1}r). $$

This preserves the order of products:

$$ (P_RP_{R'}f)(r)=(P_{R'}f)(R^{-1}r)=f(R'^{-1}R^{-1}r)=(P_{RR'}f)(r). $$

Spherical harmonics $Y_{lm}$ carry the Condon–Shortley phase, so $Y_{l,-m}=(-1)^mY_{lm}^*$. Define $D^l(R)$ by

$$ P_RY_{lm}=\sum_{m'}Y_{lm'}D^l_{m'm}(R). $$

## The Wigner matrix

Write a proper rotation as $R=R_z(\alpha)R_y(\beta)R_z(\gamma)$. For a small angle $\epsilon$ about a unit vector $n$,

$$ f(R^{-1}r)\simeq f(r)-\epsilon(n\times r)\cdot\nabla f=(1-i\epsilon\,n\cdot L)f,\qquad L=-ir\times\nabla. $$

A finite rotation is therefore $e^{-i\theta n\cdot L}$. Since $L_zY_{lm}=mY_{lm}$,

$$ D^l_{m'm}=e^{-im'\alpha}\,d^l_{m'm}(\beta)\,e^{-im\gamma}, $$

where $d^l$ represents $e^{-i\beta L_y}$.

To find $d^l$, use the polynomials

$$ \chi_m=\frac{a^{l+m}b^{l-m}}{\sqrt{(l+m)!(l-m)!}}, $$

taken as orthonormal. The operator $J_+=a\,\partial_b$ gives $J_+\chi_m=\sqrt{(l-m)(l+m+1)}\,\chi_{m+1}$. These are the matrix elements of $L_+$ between Condon–Shortley harmonics. The adjoint gives $J_-$, so the matrices of $J_y$ and $L_y$ agree.

Explicitly $J_-=b\,\partial_a$ and $J_y=(a\,\partial_b-b\,\partial_a)/2i$. This first-order operator obeys the product rule, so $e^{-i\beta J_y}$ acts on a product by acting on each factor $a$ or $b$ separately, and on the pair $a,b$ the matrix of $J_y$ is $\sigma_y/2$. With $c=\cos(\beta/2)$ and $s=\sin(\beta/2)$, the spin-half rotation $e^{-i\beta\sigma_y/2}$ sends $a\to ca+sb$ and $b\to-sa+cb$. Thus $\chi_m$ becomes

$$ \frac{(ca+sb)^{l+m}(-sa+cb)^{l-m}}{\sqrt{(l+m)!(l-m)!}}. $$

Take $k$ factors of $b$ from the first bracket. To reach $a^{l+m'}b^{l-m'}$, the second must supply $p=m'-m+k$ factors of $a$. The two binomial coefficients multiply to

$$ \frac{(l+m)!(l-m)!}{k!(l+m-k)!\,p!\,(l-m'-k)!}. $$

Restoring the normalization of $\chi_{m'}$ gives

$$ d^l_{m'm}=\sum_k\frac{(-1)^pN_{m'm}\,c^{2l+m-m'-2k}s^{m'-m+2k}}{k!(l+m-k)!\,p!\,(l-m'-k)!}, $$

$$ N_{m'm}=\sqrt{(l+m')!(l-m')!(l+m)!(l-m)!}. $$

The sum runs over values of $k$ for which no factorial has a negative argument.

The Euler angles follow by multiplying the three rotation matrices:

$$ \beta=\operatorname{atan2}\!\left(\sqrt{R_{13}^2+R_{23}^2},R_{33}\right), $$

$$ \alpha=\operatorname{atan2}(R_{23},R_{13}),\qquad \gamma=\operatorname{atan2}(R_{32},-R_{31}). $$

If $\sin\beta=0$, the last two expressions are undefined. In floating point this case must be detected with a threshold, here $\sqrt{R_{13}^2+R_{23}^2}<10^{-10}$. An operation that sends $z$ to $\pm z$, once transformed to local axes, can carry rounding noise in place of these zeros, and angles read from that noise are meaningless. In this case set $\gamma=0$. The second column of $R_z(\alpha)R_y(\beta)$ is $(-\sin\alpha,\cos\alpha,0)$, hence $\alpha=\operatorname{atan2}(-R_{12},R_{22})$ for both $\beta=0$ and $\beta=\pi$.

An improper operation is $R=-R'$, with $R'$ proper. Inversion multiplies $Y_{lm}$ by $(-1)^l$, so $D^l(R)=(-1)^lD^l(R')$.

## Real harmonics

Let $S_{l0}=Y_{l0}$ and, for $\mu>0$,

$$ S_{l\mu}=\frac{(-1)^\mu Y_{l\mu}+Y_{l,-\mu}}{\sqrt2},\qquad S_{l,-\mu}=\frac{(-1)^\mu Y_{l\mu}-Y_{l,-\mu}}{i\sqrt2}. $$

The relation between $Y_{l,-\mu}$ and $Y_{l\mu}^*$ turns these into $\sqrt2(-1)^\mu$ times the real and imaginary parts of $Y_{l\mu}$. They vary as $\cos\mu\phi$ and $\sin\mu\phi$.

Collect the definitions as $S_{l\mu}=\sum_mY_{lm}U_{m\mu}$. The columns of $U$ are orthonormal, so $U$ is unitary and $Y_{lm'}=\sum_\nu S_{l\nu}(U^\dagger)_{\nu m'}$. Therefore

$$ P_RS_{l\mu}=\sum_\nu S_{l\nu}\Delta^l_{\nu\mu}(R),\qquad \Delta^l(R)=U^\dagger D^l(R)U. $$

$\Delta^l$ is real because $P_R$ maps a real function to a real function. It is orthogonal because an orthogonal change of variables preserves the integral of a product over the sphere. The product rule for $P_R$ gives $\Delta^l(R)\Delta^l(R')=\Delta^l(RR')$.

## Why the group average is a projector

Define

$$ \Pi^l=\frac1{|G|}\sum_{R\in G}\Delta^l(R). $$

For any $Q\in G$,

$$ \Delta^l(Q)\Pi^l=\frac1{|G|}\sum_R\Delta^l(QR)=\Pi^l, $$

because $QR$ runs once through the group as $R$ does. Averaging this equation over $Q$ gives $(\Pi^l)^2=\Pi^l$. Orthogonality gives $\Delta^l(R)^T=\Delta^l(R^{-1})$, and inversion of group elements merely reorders the sum, so $(\Pi^l)^T=\Pi^l$. The average is an orthogonal projector, with eigenvalues 0 and 1.

A function $f=\sum_\mu v_\mu S_{l\mu}$ has rotated coefficients $\Delta^lv$. If every rotation leaves it unchanged, averaging gives $\Pi^lv=v$. Conversely, if $\Pi^lv=v$, then

$$ \Delta^l(R)v=\Delta^l(R)\Pi^lv=\Pi^lv=v. $$

The unit eigenspace is thus the complete space of invariant harmonics of degree $l$.

Its dimension is $n_l=\operatorname{Tr}\Pi^l$. A proper rotation by $\theta$ has the trace of a rotation about $z$:

$$ \chi_l(\theta)=\sum_{m=-l}^l e^{-im\theta}=1+2\sum_{m=1}^l\cos m\theta. $$

An improper operation has an additional $(-1)^l$, with $\theta$ taken from $R'=-R$. Averaging these traces gives $n_l$ without diagonalization.

## A reproducible orthonormal basis

Let the columns of $V$ be real orthonormal eigenvectors with eigenvalue 1. If $n_l>1$, $VO$ is equally valid for any orthogonal $O$, so an eigensolver may return different mixtures on different machines. The matrix $Q=VV^T$ does not change under this mixing.

Choose the largest diagonal element $Q_{pp}$, and let $e_p$ be the corresponding coordinate vector. Set

$$ v=\frac{Qe_p}{\sqrt{Q_{pp}}},\qquad Q'=Q-vv^T. $$

Since $Q^2=Q=Q^T$, $v^Tv=e_p^TQe_p/Q_{pp}=1$ and $Qv=v$. Hence

$$ Q'^2=Q-Qvv^T-vv^TQ+vv^T=Q-vv^T=Q'. $$

Also $Q'v=0$. The next vector lies in the range of $Q'$ and is orthogonal to $v$. Each step lowers the rank by one, so $n_l$ steps produce the basis. The pivot component is positive, which fixes the sign. Exact ties are resolved by rounding the diagonal for comparison and taking the first largest entry.

```
input: complete site group G, local axes T, maximum degree L
for R in G:
    R_local = T R transpose(T)
for l = 0 ... L:
    A = 0
    for each R_local:
        extract parity and Euler angles
        A = A + parity^l * D_l(proper part)
    Pi = real(U_dagger (A/|G|) U)
    require small imaginary part
    require Pi = transpose(Pi) and Pi Pi = Pi
    diagonalize Pi; require eigenvalues near 0 or 1
    V = eigenvectors with eigenvalue near 1
    Q = V transpose(V)
    K_l = empty
    repeat number_of_columns(V) times:
        p = first largest rounded diagonal entry of Q
        v = Q[:,p] / sqrt(Q[p,p])
        append v to K_l
        Q = Q - v transpose(v)
output: K_0 ... K_L
```

The rows of $T$ are the local axes, so $r_{\rm loc}=Tr$. An operation $r'=Rr$ becomes $r'_{\rm loc}=TRT^Tr_{\rm loc}$, which explains the first loop.

For an invariant potential with coefficient vector $c_l(r)$, $c_l=\Pi^lc_l=K_lK_l^Tc_l$. The stored amplitudes are $K_l^Tc_l$.

For an equivalent atom reached by a crystal operation with orthogonal part $A$, use $T_2=T_1A^{-1}$. The potential obeys $V(x_2+r)=V(x_1+A^{-1}r)$, while $T_2r=T_1A^{-1}r$. Both atoms therefore have the same radial amplitudes in their own axes.

## Cu$_2$O: from positions to harmonics

In units of the cube edge, O lies at $(0,0,0)$ and $(\frac12,\frac12,\frac12)$. Cu lies at $(\frac14,\frac14,\frac14)$, $(\frac14,\frac34,\frac34)$, $(\frac34,\frac14,\frac34)$ and $(\frac34,\frac34,\frac14)$. The search finds 12 operations at Cu and 24 at O.

For even $l$ at Cu, inversion duplicates the traces of six proper rotations: the identity, two by $120^\circ$ and three by $180^\circ$. At $l=2$ their characters are 5, $-1$ and 1, so

$$ n_2=\frac{5+2(-1)+3(1)}6=1. $$

In cube axes, $S_{2,-2}$, $S_{2,-1}$ and $S_{21}$ are the same constant times $xy$, $yz$ and $xz$. The computed projector has $1/3$ in all nine entries connecting them, and zero elsewhere. Its first pivot column, divided by $\sqrt{1/3}$, gives

$$ K_2=\frac{S_{2,-2}+S_{2,-1}+S_{21}}{\sqrt3}. $$

Now choose local axes $e_x=(1,1,-2)/\sqrt6$, $e_y=(-1,1,0)/\sqrt2$ and $e_z=(1,1,1)/\sqrt3$. The threefold rotation restricts $|\mu|$ to multiples of three, inversion removes odd $l$, and reflection of $y$ removes the sine functions. Through $l=6$ there remain

$$ S_{00},\ S_{20},\ S_{40},\ S_{43},\ S_{60},\ S_{63},\ S_{66}. $$

The cubic $K_2$ has no $S_{20}$ component. Applying the local selection rule to cubic coefficients therefore discards the entire quadrupole, as in the opening example. The total loss depends on the geometry. About a threefold or higher axis the quadrupole is axially symmetric. If that axis lies at angle $\theta$ to the assumed $z$ axis, the retained $S_{20}$ amplitude is the fraction $P_2(\cos\theta)=(3\cos^2\theta-1)/2$, which vanishes at $\cos\theta=1/\sqrt3$. Other misalignments of such an axis lose only part of the term.

At O, the invariants through $l=6$ have degrees 0, 3, 4 and 6, one of each. The $l=3$ function is $S_{3,-2}\propto xyz$. An inversion centre would forbid it, but the O site has none.

## The point-ion potential

Take a rounded edge of 4.3 Å and formal charges $z_{\rm Cu}=+1$, $z_{\rm O}=-2$. This is an electrostatic model, not a self-consistent electronic calculation. An electron near site $s$ has energy

$$ U(r)=-k\left[\Phi(r)-\frac{z_s}{|r|}\right],\qquad k=14.3996\ {\rm eV\,Å}, $$

where $\Phi$ includes all ions and the subtraction removes the central one. In atomic units $k=1$.

The lattice sum was evaluated by Ewald's method. It splits $1/d$ into $\operatorname{erfc}(\eta d)/d$, summed over ions, and $\operatorname{erf}(\eta d)/d$, summed over reciprocal vectors $g$. The latter is the potential of a Gaussian charge, with Fourier transform $4\pi e^{-g^2/4\eta^2}/g^2$. Omitting $g=0$ gives the neutral crystal's complete ionic potential zero cell average. Coefficients at 1 Å were obtained with 24 Gauss–Legendre polar nodes and 48 equally spaced azimuths.

For Cu in local axes, the coefficients are as follows.

| Harmonic | Coefficient (eV) |
|---|---:|
| $S_{00}$ | 44.907 |
| $S_{20}$ | 12.197 |
| $S_{40}$ | 3.044 |
| $S_{43}$ | −0.183 |
| $S_{60}$ | 0.752 |
| $S_{63}$ | −0.011 |
| $S_{66}$ | 0.036 |

The quadrupole coefficient is 0.448 hartree. Its sign reflects the two negative O ions on the local $z$ axis, which raise an electron's energy in their direction. The energy is 24.00 eV along the bond and 9.62 eV along local $x$. The decimals serve the arithmetic; the rounded edge and formal charges do not predict a material to that precision. At fixed radius a coefficient of degree $l$ scales as the edge to the power $-(l+1)$, so the measured edge of about 4.27 Å would raise the quadrupole coefficient from 12.20 to 12.46 eV and the $S_{00}$ coefficient from 44.9 to 45.2 eV. Scaling all ionic charges by a common factor scales every coefficient by that factor.

Along $z$, $S_{l0}=\sqrt{(2l+1)/4\pi}$, and functions with $\mu\ne0$ vanish. The terms through $l=6$ give

$$ 12.668+7.694+2.576+0.764=23.70\ {\rm eV}, $$

which is 0.30 eV below the full value.

The nearest O ions explain this remainder. They lie at $d=1.862$ Å on opposite sides. Expanding both inverse distances cancels odd powers and doubles even ones, so degree $l$ contributes $4kr^l/d^{l+1}$ on the axis. After truncation at even $L$, the geometric remainder is

$$ \frac{4k}{d}\,\frac{(r/d)^{L+2}}{1-(r/d)^2}. $$

For $r=1$ Å and $L=6$ this is 0.30 eV.

The next table gives the largest absolute difference from the full Ewald energy at 1 Å, over 300 random directions and the $[111]$ direction.

| Maximum $l$ | Cu error (eV) | O error (eV) |
|---:|---:|---:|
| 0 | 11.34 | 3.61 |
| 2 | 3.64 | 3.61 |
| 4 | 1.06 | 0.51 |
| 6 | 0.30 | 0.23 |
| 8 | 0.09 | 0.07 |
| 12 | 0.007 | 0.006 |

The O error does not change between $l=0$ and $l=2$ because that site has no invariant of degree 1 or 2. Symmetry removes forbidden terms; it does not make the remaining series converge faster in $l$.

Inside the nearest-neighbour distance this external potential satisfies Laplace's equation, and its regular coefficients scale as $r^l$. That radial law does not hold in general for a full LAPW potential, which includes electronic charge inside the sphere. The angular selection rules still hold if the charge, inside and outside the sphere, has the site symmetry.

## Cost and numerical stability

One $D^l$ has $(2l+1)^2$ elements, each a sum of at most $O(l)$ terms. Constructing all degrees through $L$ costs $O(|G|L^4)$ operations with tabulated factorials. Dense diagonalization adds $O(L^4)$, since one degree costs $O(l^3)$. The work is done once per site type and choice of axes.

The alternating Wigner sum can lose digits at high $l$. Replacing its terms by their magnitudes corresponds to the substitution matrix

$$ M=\begin{pmatrix}c&s\\s&c\end{pmatrix}, $$

with eigenvalues $c+s$ and $c-s$. On polynomials of degree $2l$, its largest eigenvalue is $(c+s)^{2l}\le2^l$. This bounds the sum of magnitudes in any element. Rounding error in this sum, for a given $\beta$, is therefore controlled by $2^l$ times machine precision, apart from a factor growing with the number of arithmetic operations. The bound does not cover the Euler angles: $\alpha$ and $\gamma$ are read from entries of size $\sin\beta$, so when $\sin\beta$ is small but above the threshold, the rounding noise left by forming $TRT^T$ can give them an error of order machine precision divided by $\sin\beta$. At $l=12$, $2^l$ times double precision is about $10^{-12}$. For much larger $l$, a stable recurrence or higher precision is preferable.

Inaccurate axes cause a different error. A rotation $E$ by an angle $\delta$ has $\Delta^l(E)$ with eigenvalues $e^{-im\delta}$, $|m|\le l$, so $\|\Delta^l(E)-1\|\le l\delta$ in operator norm. If the axes used for $G$ are tilted by $E$ relative to those used for the potential, each local operation $R$ becomes $ERE^{-1}$, and $\Delta^l(R)$ changes by at most $2l\delta$, with $l\delta$ from each of the two factors. Axes that are not exactly orthonormal can make $TRT^T$ non-orthogonal (for the identity it is $TT^T$), and the Euler angles then no longer describe it. Local axes should therefore be constructed and orthonormalized at working precision, not copied from a few printed decimals.

## Failure modes

**An incomplete operation list.** If the identity is omitted, the average is

$$ A=\frac{|G|\Pi-1}{|G|-1}. $$

Invariant vectors still have eigenvalue 1, but the others have $-1/(|G|-1)$. For Cu this is $-1/11=-0.0909$, and $A^2-A$ has eigenvalue $12/121=0.0992$ there. Inspecting the unit eigenvectors alone would miss the fault; the idempotency requirement catches it.

**A closed but wrong group.** A proper subgroup also yields a valid projector, and may admit extra harmonics. A group containing a false operation may remove real ones. Idempotency cannot detect either error, so the operations should be compared with the crystal itself.

**Mismatched axes.** Rotating the potential without rotating $G$ leaves every matrix property intact but can select the wrong functions. The residual $\|c_l-\Pi^lc_l\|$, computed from an unsymmetrized potential and inspected at every retained $l$, can expose the mismatch. It stays zero if the rotation maps $G$ onto itself, although the coefficients may change: a $90^\circ$ turn about a cube axis at O reverses the sign of the $l=3$ coefficient. For the Cu quadrupole above, with coefficients in cube axes and the projector for the local axes, the residual equals the full 12.2 eV.

**Uncontrolled mixing.** Radial amplitudes belong to a particular $K_l$. If a restart reconstructs a different basis in a degenerate unit eigenspace, the old amplitudes describe another potential. Store $K_l$ with them, or reproduce the pivot rule and its tie-breaking.
